FOURIER'S LAW IN A HARMONIC CHAIN WITH SELF-CONSISTENT BATHS OR VELOCITY FLIPS

1. The model and the target

Classical atoms of mass m sit at spacing a on a line. Atom j has displacement q_j and velocity v_j. Springs of constant k = mω² join neighbours, and a spring of constant mν²ω² ties each atom to its site. With c = 2 + ν², the equations of motion without noise are

dq_j/dt = v_j,  dv_j/dt = −Σ_l Φ_jl q_l,
Φ_jj = ω²c,  Φ_j,j±1 = −ω², all other Φ_jl = 0.

Take ν > 0; the unpinned chain is the limit ν → 0. Two kinds of noise are treated together.

(a) Self-consistent baths. Each atom feels a friction term −λv_j and white noise that adds 2λθ_j per unit time to ⟨v_j²⟩, where θ_j = kB T_j/m. The bath temperature T_j is set so that the mean heat exchange with atom j vanishes.

(b) Velocity flips. Each v_j changes sign at random times, independently of the others, at rate λ/2.

The kinetic temperature is m⟨v_j²⟩/kB. The heat current J is the mean power passed to the right, and κ is defined by J = −κ dT/dx, so κ has the unit W m/K. The target is

κ = kB a (ω²/λ) / [2 + ν² + √(ν²(4 + ν²))].

2. Equations for the second moments

Define the matrices U_ij = ⟨q_i q_j⟩, Z_ij = ⟨q_i v_j⟩, V_ij = ⟨v_i v_j⟩ and the diagonal matrix Θ with entries θ_j.

Predict first: how fast does ⟨v_i v_j⟩ with i ≠ j decay under flips?

A flip of either atom changes the product by minus twice its value. Two atoms flip at rate λ/2 each, so the decay rate is 2λ. For ⟨q_i v_j⟩ one atom matters and the rate is λ. Friction gives the same two rates. On the diagonal, flips leave v_j² unchanged, and self-consistent baths have θ_j = V_jj, so there too the noise has no net effect. In a steady state both models therefore obey

(1) 0 = Z + Zᵀ
(2) 0 = V − UΦ − λZ
(3) 0 = −ΦZ − ZᵀΦ − 2λ(V − Θ)

with V_jj = θ_j. For baths held at prescribed temperatures, (1) to (3) hold without that last condition; section 6 uses this.

By (1), Zᵀ = −Z. With [A,B] = AB − BA, equation (3) becomes

(4) V = Θ − [Φ,Z]/(2λ).

Equation (2) reads UΦ = V − λZ, and its transpose reads ΦU = V + λZ. Computing ΦUΦ from each and equating the results removes U:

(5) [Φ,V] = λ(ΦZ + ZΦ).

3. The bulk solution

Consider a stretch of chain far from its ends, described by the equations of an unbounded chain. The bulk premise is that Z_ij depends on j − i alone and is summable over j − i. The stretch is one on which all temperatures are positive.

Predict: what does this premise do to the commutator in (4)?

Φ also depends on j − i alone, and two such matrices commute. Hence [Φ,Z] = 0, and (4) gives V = Θ. The condition V_jj = θ_j is met at each site, and velocities of different atoms are uncorrelated. Equation (5) reduces to

(6) [Φ,Θ] = 2λΦZ.

The right side depends on j − i alone, so the left side must too. Its element next to the diagonal is

[Φ,Θ]_j,j+1 = −ω²(θ_j+1 − θ_j).

This cannot depend on j. So θ_j+1 − θ_j = g is constant: the linear temperature profile is a consequence of the bulk premise.

4. The current

The spring pushes atom j+1 with force k(q_j − q_j+1). Its mean power is

J = k(Z_j,j+1 − Z_j+1,j+1) = mω² Z_j,j+1,

because (1) makes the diagonal of Z vanish.

To find Z, use the transform M(p) = Σ_r M_j,j+r e^(ipr), which turns matrix products into ordinary products. It gives

Φ(p) = ω²(c − 2cos p),
[Φ,Θ](p) = −ω²g(e^(ip) − e^(−ip)) = −2iω²g sin p.

For ν > 0, Φ(p) is positive, so (6) can be divided by it:

Z(p) = −(ig/λ) sin p/(c − 2cos p).

Write ⟨f⟩ₚ for the average of f(p) over −π < p < π. The inverse transform is Z_j,j+1 = ⟨Z(p) e^(−ip)⟩ₚ.

Predict: which part of e^(−ip) = cos p − i sin p survives?

Z(p) is odd in p, so the sine part survives:

Z_j,j+1 = −(g/λ) A,  A = ⟨sin²p/(c − 2cos p)⟩ₚ.

Insert g = kB(T_j+1 − T_j)/m and T_j+1 − T_j = a dT/dx:

J = −(kB a ω²A/λ) dT/dx,  so κ = kB a ω²A/λ.

This is a zone average of squared velocity. The mode frequency Ω obeys Ω² = ω²(c − 2cos p), and differentiation gives the group velocity v = a dΩ/dp = aω² sin p/Ω. Hence v² = a²ω² sin²p/(c − 2cos p), and

κ = (kB/a) ⟨v²⟩ₚ/λ.

5. The zone average in closed form

Choose r between 0 and 1 with r + 1/r = c. Then

c − 2cos p = (1 − 2r cos p + r²)/r.

The geometric series gives

1/(1 − 2r cos p + r²) = [1 + 2Σ_n≥1 rⁿ cos(np)]/(1 − r²).

Predict: which terms survive multiplication by sin²p = (1 − cos 2p)/2 and averaging?

The constant term contributes 1/2, and n = 2 contributes −r²/2. The average is (1/2)(1 − r²)/(1 − r²) = 1/2, so A = r/2. The root below 1 is

r = [c − √(c² − 4)]/2 = 2/[c + √(c² − 4)].

Since c² − 4 = ν²(4 + ν²),

κ = kB a (ω²/λ) / [2 + ν² + √(ν²(4 + ν²))].

For ν → 0 this becomes κ₀ = kB a ω²/(2λ).

6. From diffusive to ballistic conduction

To see a length enter, hold the baths of an unbounded chain at T_0 + b cos(Qj), with 0 < b < T_0. Heat enters around the crests and leaves around the troughs, N = π/Q sites away. Splitting each bath's noise strength into 2λV_jj and a remainder shows that this is the self-consistent chain with an added heat supply.

The equations are linear, so replace the cosine by e^(iQj). This profile turns a plane wave of wavenumber p − Q/2 into one of wavenumber p + Q/2. Let μ₊ and μ₋ be the values of Ω² at p + Q/2 and p − Q/2, with D = μ₊ − μ₋ and S = μ₊ + μ₋. A commutator with Φ then multiplies by D, and ΦZ + ZΦ becomes SZ. Inserting (4) into (5), with β the amplitude of θ_j, gives

Z(p) = βD/[λS + D²/(2λ)],
V(p) = β · 2λ²S/(2λ²S + D²).

The diagonal element V_jj is the average over p. So the kinetic temperature has amplitude bX, where

X = ⟨2λ²S/(2λ²S + D²)⟩ₚ,
D = 4ω² sin p sin(Q/2),  S = 2ω²[c − 2cos(Q/2) cos p].

X is even in Q, so the result holds for the cosine.

Predict: how does the bath power fix a conductivity?

Friction and noise supply atom j with mλ(θ_j − V_jj), of amplitude kBλb(1 − X). In the steady state this equals J_j − J_j−1, where J_j is the current from j to j+1. Reflection about j = 0 rules out a uniform current. Define κ_N by J_j = −(κ_N/a)(T_j+1 − T_j), with T the kinetic temperature. The second difference of the cosine supplies a factor 4sin²(Q/2), so

κ_N = kB a λ(1 − X)/[4X sin²(Q/2)].

Now let ν → 0, and then let Q → 0 with y = Qω/λ = πω/(Nλ) held fixed. The integrand of X lies between 0 and 1 and tends to 1/[1 + y² cos²(p/2)] for p ≠ 0, so the limit may be taken inside the average. The standard average ⟨1/(α + γ cos p)⟩ₚ = 1/√(α² − γ²) for α > |γ|, with α = 1 + y²/2 and γ = y²/2, gives X = 1/√(1 + y²). Therefore

κ_N/κ₀ = 2(√(1 + y²) − 1)/y² = 2/[1 + √(1 + (πω/(Nλ))²)].

For N much larger than ω/λ, κ_N tends to κ₀: conduction is diffusive. For N much smaller than ω/λ, but still large compared with 1, κ_N tends to kB a ωN/π. That value grows with length and does not contain λ: conduction is ballistic. Half of κ₀ is reached when the root equals 3, at

N_half = πω/(2√2 λ).

7. Numerical illustration

Take a model wire built of independent unpinned strands, one per cross-section a². The assumed parameters are a = 0.3 nm, ω = 10¹³ s⁻¹ and λ = 10¹⁰ s⁻¹, so ω/λ = 1000.

The diffusive value for one strand is

κ₀ = kB a ω²/(2λ) = 2.07 × 10⁻¹⁷ W m/K.

Division by a² gives the model wire's conductivity, 230 W/(m K).

Predict before reading on: at which of N = 100, 1000 and 10000 is conduction closest to ballistic?

The formula for κ_N gives:

N = 100, length Na = 30.0 nm: κ_N/κ₀ = 0.0617, wire conductivity 14.2 W/(m K)
N = 1000, length Na = 300 nm: κ_N/κ₀ = 0.465, wire conductivity 107 W/(m K)
N = 10000, length Na = 3000 nm: κ_N/κ₀ = 0.976, wire conductivity 225 W/(m K)

At these three lengths the long-wavelength formula agrees with the full lattice average X within 2 percent. The first tenfold increase in length multiplies the conductivity by 7.55, the second by 2.10. The shortest length is thus closest to ballistic growth, for which the factor would be 10. The half-value length is N_half = 1110 sites, or 333 nm, which places the crossover of this model wire at N of order ω/λ.